**Vacancy density against oxygen pressure: numerical tests of the one-sixth law**

The program tests v = (K/4)^(1/3) (p/p0)^(−1/6) for doubly ionised oxygen vacancies of density v, compensated by free electrons of density n = 2v. Here p is the oxygen partial pressure, p0 the reference pressure and K the mass-action constant. It asserts that an explicit sum over vacancy numbers in a finite box, and a separate Fermi-level solution with Fermi–Dirac electrons, both agree with the law within 1% in density and 0.001 in power. Both give a power of −0.1665 over six decades of pressure. Further assertions cover the gas pressure term, the Boltzmann limit, the −1/4 power of singly ionised vacancies, and the acceptor-dominated limit. Also tested are the decay of the potential over one screening length, the Coulomb energy, and the loss of local neutrality in a 5 nm film whose surfaces are held at a potential of kT/e. That loss is set by the chosen surface potential: with none, the film stays neutral at any thickness. The output gives v = 8.7 × 10¹⁷ cm⁻³ at 10⁻¹⁰ Torr and 8.7 × 10¹⁶ cm⁻³ at 10⁻⁴ Torr for round model parameters at 1300 K. It also sizes the effects of acceptors, bound electrons, interactions and cooling to 300 K.

## Numerical check

```python
"""
Result under test: for doubly ionised oxygen vacancies compensated only by
free electrons in a dilute oxide at fixed temperature,
    v = (K/4)**(1/3) * (p/p0)**(-1/6),   K = N_s * N_c**2 * exp(-G/kT).
v    density of doubly ionised vacancies       n = 2v  electron density
p    oxygen partial pressure                   p0      reference pressure
N_s  density of oxygen sites                   N_c     effective band density
G    standard free energy to move one lattice oxygen into the gas, leaving a
     doubly ionised vacancy and two electrons at the conduction band edge,
     without the counting entropy of sites and electron states.
Densities are in cm^-3, energies in eV, pressures in Torr, lengths in nm.
Band and Coulomb formulas are evaluated in atomic units and then converted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp
from scipy.optimize import brentq
from scipy.special import gammaln

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
BOHR_CM = BOHR_M * 100.0
BOHR_NM = BOHR_M * 1e9
KB = const.physical_constants["Boltzmann constant in eV/K"][0]

# Round model parameters
T_ANNEAL = 1300.0
T_USE = 300.0
G_STANDARD = 4.0
MASS = 1.0
SITES = 6.0e22
PERMITTIVITY = 60.0
GAP = 3.0
BIND_FIRST = 0.10      # first electron bound by a doubly charged vacancy
BIND_SECOND = 0.05     # second electron bound
P_REF = 760.0
P_LOW, P_HIGH = 1e-10, 1e-4
THICK_FILM, GATE_FILM = 1000.0, 5.0
KT = KB * T_ANNEAL
UNBOUND = -np.inf


def band_density(temperature):
    kt = KB * temperature / HARTREE
    return 2.0 * (MASS * kt / (2.0 * np.pi))**1.5 / BOHR_CM**3


def carrier_density(level, temperature):
    """Fermi-Dirac integral; level = Fermi level minus band edge, eV."""
    kt = KB * temperature / HARTREE
    eta = level / (KB * temperature)
    x = np.linspace(0.0, 9.0, 1801)
    integrand = 2.0 * x**2 / (np.exp(x**2 - eta) + 1.0)
    integral = np.sum(integrand) * (x[1] - x[0])
    return (2.0 * MASS * kt)**1.5 / (2.0 * np.pi**2) * integral / BOHR_CM**3


def removal_energy(pressure):
    return G_STANDARD + 0.5 * KT * np.log(pressure / P_REF)


NC = band_density(T_ANNEAL)
K_REACTION = SITES * NC**2 * np.exp(-G_STANDARD / KT)


def law(pressure):
    return (K_REACTION / 4.0)**(1.0 / 3.0) * (pressure / P_REF)**(-1.0 / 6.0)


def full_solution(pressure, acceptors=0.0, bind1=UNBOUND, bind2=UNBOUND):
    """Solve charge neutrality for the Fermi level measured from the band."""
    g = removal_energy(pressure)

    def densities(mu):
        w2 = np.exp(-(g + 2.0 * mu) / KT)
        w1 = 2.0 * np.exp(-(g + mu - bind1) / KT)
        w0 = np.exp(-(g - bind1 - bind2) / KT)
        total = 1.0 + w2 + w1 + w0
        return (SITES * w2 / total, SITES * w1 / total,
                carrier_density(mu, T_ANNEAL),
                carrier_density(-GAP - mu, T_ANNEAL))

    def charge(mu):
        v2, v1, n, holes = densities(mu)
        return 2.0 * v2 + v1 + holes - n - acceptors

    return densities(brentq(charge, -GAP, 0.5))


def power(value_low, value_high):
    return np.log(value_high / value_low) / np.log(P_HIGH / P_LOW)


# Gas: chemical potential as the free energy of adding one molecule
def gas_mu_over_kt(count):
    return gammaln(count + 2.0) - gammaln(count + 1.0)


gas_step = gas_mu_over_kt(1e7) - gas_mu_over_kt(1e4)
assert abs(gas_step - np.log(1e7 / 1e4)) < 1e-3

# Electrons: band integral against the Boltzmann form
boltzmann = NC * np.exp(-1.0 / KT)
assert abs(carrier_density(-1.0, T_ANNEAL) / boltzmann - 1.0) < 1e-3

# Explicit sum over vacancy numbers in a neutral cube of edge 100 nm that
# exchanges oxygen with the gas
BOX_EDGE = 100.0
BOX_CM3 = (BOX_EDGE * 1e-7)**3


def log_binomial(total, chosen):
    return (gammaln(total + 1.0) - gammaln(chosen + 1.0)
            - gammaln(total - chosen + 1.0))


def mean_vacancies(pressure):
    number = np.arange(0, 5001, dtype=float)
    log_weight = (log_binomial(SITES * BOX_CM3, number)
                  + log_binomial(NC * BOX_CM3, 2.0 * number)
                  - number * removal_energy(pressure) / KT)
    weight = np.exp(log_weight - log_weight.max())
    return np.sum(number * weight) / np.sum(weight)


count_low, count_high = mean_vacancies(P_LOW), mean_vacancies(P_HIGH)
v_low, v_high = law(P_LOW), law(P_HIGH)
# Tolerance covers finite-number and finite-filling corrections
assert abs(count_low / (v_low * BOX_CM3) - 1.0) < 0.01
assert abs(count_high / (v_high * BOX_CM3) - 1.0) < 0.01
count_power = power(count_low, count_high)
assert abs(count_power + 1.0 / 6.0) < 1e-3

# Fermi-level solution with degeneracy, holes and site exclusion
ideal_low, ideal_high = full_solution(P_LOW), full_solution(P_HIGH)
assert abs(ideal_low[0] / v_low - 1.0) < 0.01
assert abs(ideal_high[0] / v_high - 1.0) < 0.01
assert abs(ideal_low[2] / (2.0 * v_low) - 1.0) < 0.01
fermi_power = power(ideal_low[0], ideal_high[0])
assert abs(fermi_power + 1.0 / 6.0) < 1e-3

# Contrast: singly ionised vacancies
single_low = full_solution(P_LOW, bind1=1.0)
single_high = full_solution(P_HIGH, bind1=1.0)
single_power = power(single_low[1], single_high[1])
assert abs(single_power + 0.25) < 0.01

# Contrast: vacancies fixed by many acceptors
ACCEPTOR_MANY = 1e19
doped_low = full_solution(P_LOW, acceptors=ACCEPTOR_MANY)
doped_high = full_solution(P_HIGH, acceptors=ACCEPTOR_MANY)
doped_v_power = power(doped_low[0], doped_high[0])
doped_n_power = power(doped_low[2], doped_high[2])
assert abs(doped_v_power) < 0.01
assert abs(doped_n_power + 0.25) < 0.01

# Sizes of neglected effects
bound_low = full_solution(P_LOW, bind1=BIND_FIRST, bind2=BIND_SECOND)
ACCEPTOR_FEW, ACCEPTOR_MID = 1e16, 1e18
few_high = full_solution(P_HIGH, acceptors=ACCEPTOR_FEW)
mid_low = full_solution(P_LOW, acceptors=ACCEPTOR_MID)
mid_high = full_solution(P_HIGH, acceptors=ACCEPTOR_MID)


def screening_bohr(vacancies):
    # Sum of charge squared times density is 4v + 2v = 6v
    density = 6.0 * vacancies * BOHR_CM**3
    return np.sqrt(PERMITTIVITY * KT / HARTREE / (4.0 * np.pi * density))


def interaction_shift(vacancies):
    # One doubly charged vacancy and two electrons: 4 + 1 + 1 = 6
    return 6.0 / (2.0 * PERMITTIVITY * screening_bohr(vacancies)) * HARTREE


def interacting_density(pressure):
    density = law(pressure)
    for _ in range(60):
        density = law(pressure) * np.exp(interaction_shift(density)
                                         / (3.0 * KT))
    return density


# Work of charging an ion inside its own screening cloud, by quadrature
length = screening_bohr(v_low)


def cloud_potential(charge):
    def shell(r):
        cloud = -charge * np.exp(-r / length) / (4.0 * np.pi * length**2 * r)
        return 4.0 * np.pi * r**2 * cloud / (PERMITTIVITY * r)
    return quad(shell, 0.0, 40.0 * length)[0]


charging_work = sum(quad(lambda s, z=z: z * cloud_potential(s * z), 0, 1)[0]
                    for z in (2.0, -1.0, -1.0)) * HARTREE
assert abs(charging_work / -interaction_shift(v_low) - 1.0) < 1e-5
coulomb_low, coulomb_high = interacting_density(P_LOW), interacting_density(
    P_HIGH)

# Nonlinear screening in a film; surface potential energy scale is one kT
debye_low = screening_bohr(v_low) * BOHR_NM
debye_high = screening_bohr(v_high) * BOHR_NM


def film_profile(thickness):
    half = 0.5 * thickness / debye_high
    x = np.linspace(0.0, half, 400)
    guess = np.vstack([np.exp(-x), -np.exp(-x)])
    result = solve_bvp(
        lambda s, y: np.vstack([y[1], (np.exp(y[0])
                                      - np.exp(-2.0 * y[0])) / 3.0]),
        lambda a, b: np.array([a[0] - 1.0, b[1]]),
        x, guess, tol=1e-7, max_nodes=20000)
    assert result.success
    return result.sol, half


thick, thick_half = film_profile(THICK_FILM)
thin, thin_half = film_profile(GATE_FILM)
assert abs(thick(6.0)[0] / thick(5.0)[0] / np.exp(-1.0) - 1.0) < 0.01
thick_ratio = np.exp(-3.0 * thick(thick_half)[0])
thin_ratio = np.exp(-3.0 * thin(thin_half)[0])
assert abs(thick_ratio - 1.0) < 1e-3
assert thin_ratio < 0.1

# Cooling with the vacancy number frozen: electrons return to bound levels
kt_use = KB * T_USE


def frozen_fractions(mu):
    weights = np.array([1.0, 2.0 * np.exp((mu + BIND_FIRST) / kt_use),
                        np.exp((2.0 * mu + BIND_FIRST + BIND_SECOND)
                               / kt_use)])
    return weights / weights.sum()


def frozen_charge(mu):
    f2, f1, f0 = frozen_fractions(mu)
    return v_low * (2.0 * f2 + f1) - carrier_density(mu, T_USE)


mu_use = brentq(frozen_charge, -1.0, 0.5)
fraction_use = frozen_fractions(mu_use)[0]
electrons_use = carrier_density(mu_use, T_USE)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Anneal temperature", T_ANNEAL, "K")
show("kT at anneal", KT, "eV")
show("Standard free energy G", G_STANDARD, "eV")
show("Electron mass", MASS, "electron masses")
show("Oxygen site density", SITES, "cm^-3")
show("Relative permittivity", PERMITTIVITY)
show("Band gap", GAP, "eV")
show("Reference pressure", P_REF, "Torr")
show("Effective band density N_c", NC, "cm^-3")
show("Reaction constant K", K_REACTION, "cm^-9")
show("Low pressure", P_LOW, "Torr")
show("High pressure", P_HIGH, "Torr")
show("Removal energy g, low p", removal_energy(P_LOW), "eV")
show("Removal energy g, high p", removal_energy(P_HIGH), "eV")
show("Law: v at low p", v_low, "cm^-3")
show("Law: v at low p, converted", v_low * 1e-24, "angstrom^-3")
show("Law: v at high p", v_high, "cm^-3")
show("Law: n at low p", 2.0 * v_low, "cm^-3")
show("Law: n at high p", 2.0 * v_high, "cm^-3")
show("Vacant site fraction, low p", v_low / SITES)
show("n/N_c, low p", 2.0 * v_low / NC)
show("Counting box edge", BOX_EDGE, "nm")
show("Law: vacancies in box, low p", v_low * BOX_CM3)
show("Sum: vacancies in box, low p", count_low)
show("Law: vacancies in box, high p", v_high * BOX_CM3)
show("Sum: vacancies in box, high p", count_high)
show("Power from explicit sum", count_power)
show("Power from Fermi-level solution", fermi_power)
show("Power, singly ionised case", single_power)
show("Many acceptors", ACCEPTOR_MANY, "cm^-3")
show("Power of v, many acceptors", doped_v_power, digits=2)
show("Power of n, many acceptors", doped_n_power)
show("Degeneracy etc.: v change, low p",
     100.0 * (ideal_low[0] / v_low - 1.0), "%", 2)
show("Hole density, high p", ideal_high[3], "cm^-3", 3)
show("First binding energy", BIND_FIRST, "eV")
show("Second binding energy", BIND_SECOND, "eV")
show("Bound levels: v change, low p",
     100.0 * (bound_low[0] / ideal_low[0] - 1.0), "%", 2)
show("Singly/doubly ionised, low p", bound_low[1] / bound_low[0], "", 3)
show("Few acceptors", ACCEPTOR_FEW, "cm^-3")
show("Few acceptors: v change, high p",
     100.0 * (few_high[0] / ideal_high[0] - 1.0), "%", 2)
show("Intermediate acceptors", ACCEPTOR_MID, "cm^-3")
show("Power of v, intermediate acceptors",
     power(mid_low[0], mid_high[0]), "", 3)
show("Coulomb energy shift, low p", interaction_shift(v_low), "eV", 3)
show("Coulomb: v change, low p",
     100.0 * (coulomb_low / v_low - 1.0), "%", 2)
show("Power with Coulomb shift", power(coulomb_low, coulomb_high))
show("Screening length, low p", debye_low, "nm", 3)
show("Screening length, high p", debye_high, "nm", 3)
show("Thick film", THICK_FILM, "nm")
show("Midplane 2v/n, thick film, high p", thick_ratio)
show("Gate film", GATE_FILM, "nm")
show("Midplane 2v/n, gate film, high p", thin_ratio, "", 3)
show("Temperature of use", T_USE, "K")
show("Frozen v still doubly ionised", 100.0 * fraction_use, "%", 3)
show("Free electrons at use, low-p anneal", electrons_use, "cm^-3", 3)
print("ALL CHECKS PASSED")
```

Output:

```
Anneal temperature: 1300 K
kT at anneal: 0.112 eV
Standard free energy G: 4 eV
Electron mass: 1 electron masses
Oxygen site density: 6e+22 cm^-3
Relative permittivity: 60
Band gap: 3 eV
Reference pressure: 760 Torr
Effective band density N_c: 2.264e+20 cm^-3
Reaction constant K: 9.566e+47 cm^-9
Low pressure: 1e-10 Torr
High pressure: 0.0001 Torr
Removal energy g, low p: 2.339 eV
Removal energy g, high p: 3.113 eV
Law: v at low p: 8.704e+17 cm^-3
Law: v at low p, converted: 8.704e-07 angstrom^-3
Law: v at high p: 8.704e+16 cm^-3
Law: n at low p: 1.741e+18 cm^-3
Law: n at high p: 1.741e+17 cm^-3
Vacant site fraction, low p: 1.451e-05
n/N_c, low p: 0.00769
Counting box edge: 100 nm
Law: vacancies in box, low p: 870.4
Sum: vacancies in box, low p: 865.7
Law: vacancies in box, high p: 87.04
Sum: vacancies in box, high p: 86.82
Power from explicit sum: -0.1665
Power from Fermi-level solution: -0.1665
Power, singly ionised case: -0.2516
Many acceptors: 1e+19 cm^-3
Power of v, many acceptors: -0.0047
Power of n, many acceptors: -0.2476
Degeneracy etc.: v change, low p: -0.18 %
Hole density, high p: 6.9e+11 cm^-3
First binding energy: 0.1 eV
Second binding energy: 0.05 eV
Bound levels: v change, low p: -1.2 %
Singly/doubly ionised, low p: 0.0378
Few acceptors: 1e+16 cm^-3
Few acceptors: v change, high p: 3.9 %
Intermediate acceptors: 1e+18 cm^-3
Power of v, intermediate acceptors: -0.0603
Coulomb energy shift, low p: 0.00854 eV
Coulomb: v change, low p: 2.6 %
Power with Coulomb shift: -0.1679
Screening length, low p: 8.43 nm
Screening length, high p: 26.7 nm
Thick film: 1000 nm
Midplane 2v/n, thick film, high p: 1
Gate film: 5 nm
Midplane 2v/n, gate film, high p: 0.0504
Temperature of use: 300 K
Frozen v still doubly ionised: 19.3 %
Free electrons at use, low-p anneal: 9.55e+17 cm^-3
ALL CHECKS PASSED
```
